**Exact barrier for field-driven ion hopping in a sinusoidal potential**

For an ion of charge $q$, site spacing $a$, zero-field barrier $W$ and uniform field $E$, the forward barrier is $B=W[\sqrt{1-f^2}-f\arccos f]$ with $f=qEa/(\pi W)$. The linear lowering $qEa/2$ is too large by $(qEa)^2/(2\pi^2W)$ at second order. The program locates the minimum and saddle by direct search on the tilted potential and asserts agreement with the closed form at five fields, along with the slope, the second-order coefficient and the loss of the barrier at $f=1$. It also asserts the general curvature formula on a potential with unequal well and saddle curvatures, and compares the harmonic rate law with quadrature of the Boltzmann factor. For $q=3e$, $a=0.40$ nm, $W=1.60$ eV and 10 MV/cm, the output shows an exact lowering of 0.554 eV against 0.600 eV from the linear law. At 300 K the linear law then gives a hop rate six times too high. Film growth in the Cabrera-Mott picture is limited by ions entering the oxide from the metal, a step with its own barrier and distance. If the hop between equivalent sites stands in for that step, then at a film voltage of 1.5 V and a stopping rate of $10^{-5}$ s$^{-1}$ the linear law gives a final thickness of 1.63 nm instead of 1.51 nm. The program also prints estimates of neglected effects, of which a full Lorentz local field would be the largest.

## Verification by program

```python
"""
Result under test: an ion of charge q = z e in the tilted potential
    U(x) = -(W/2) cos(2 pi x / a) - q E x
has the forward barrier
    B(E) = W [ sqrt(1 - f^2) - f arccos(f) ],   f = q E a / (pi W),
so the linear lowering q E a / 2 is too large by (q E a)^2 / (2 pi^2 W)
at second order in the field.
Symbols: a site spacing, W zero-field barrier, E uniform field.
Internal units: eV, nm, V/nm (1 V/nm = 10 MV/cm); z*E is then in eV/nm.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq, minimize_scalar

# Round model parameters, rough regime of thin aluminium oxide films
z = 3
a = 0.4
W = 1.6
E_work = 1.0
T = 300.0
V_film = 1.5
stop_rate = 1.0e-5
mass_u = 26.98
eps_r = 9.0
E_breakdown = 1.0
electron_barrier = 2.0
polar_volume = 1.0e-30

kT = const.k * T / const.e
mass = mass_u * const.atomic_mass
nu0 = np.sqrt(W * const.e / (2 * mass)) / (a * 1e-9)
E_crit = np.pi * W / (z * a)


def sinusoid(x):
    return -0.5 * W * np.cos(2 * np.pi * x / a)


def search_barrier(potential, E):
    """Locate minimum and next saddle by direct search on the energy."""
    def energy(x):
        return potential(x) - z * E * x
    options = {"xatol": 1e-11, "maxiter": 1000}
    low = minimize_scalar(energy, bounds=(-a / 4, a / 4),
                          method="bounded", options=options)
    top = minimize_scalar(lambda x: -energy(x), bounds=(a / 4, 3 * a / 4),
                          method="bounded", options=options)
    return low.x, top.x, -top.fun - low.fun


def reduced_field(E):
    return z * E * a / (np.pi * W)


def barrier_formula(E):
    f = reduced_field(E)
    return W * (np.sqrt(1 - f * f) - f * np.arccos(f))


def second_order(E):
    return (z * E * a) ** 2 / (2 * np.pi ** 2 * W)


def quadrature_rate(E):
    """Classical one-way flux over the saddle per ion in the well, 1/s."""
    _, x_top, _ = search_barrier(sinusoid, E)
    x = np.linspace(x_top - a, x_top, 20001)
    u = sinusoid(x) - z * E * x
    weight = simpson(np.exp(-(u - u.min()) / kT), x=x) * 1e-9
    speed = np.sqrt(const.k * T / (2 * np.pi * mass))
    return speed * np.exp(-(u[-1] - u.min()) / kT) / weight


# Closed form, ordering of approximations, and reverse barrier
for f in (0.05, 0.2, 0.5, 0.8, 0.95):
    E = f * E_crit
    x_min, x_top, found = search_barrier(sinusoid, E)
    assert abs(found - barrier_formula(E)) < 1e-9
    assert abs((x_top - x_min) - a / np.pi * np.arccos(f)) < 1e-6
    linear = W - z * E * a / 2
    assert found > linear + second_order(E) > linear
    reverse = search_barrier(sinusoid, -E)[2]
    assert abs(reverse - found - z * E * a) < 1e-9

# Slope equals minus charge times the distance from minimum to saddle
h = 0.01
x_min, x_top, B_work = search_barrier(sinusoid, E_work)
slope = (search_barrier(sinusoid, E_work + h)[2]
         - search_barrier(sinusoid, E_work - h)[2]) / (2 * h)
assert abs(slope / (-z * (x_top - x_min)) - 1) < 1e-4


def field_curvature(potential, step=0.02):
    plus, zero, minus = (search_barrier(potential, s * step)[2]
                         for s in (1, 0, -1))
    return (plus - 2 * zero + minus) / step ** 2


# Second-order coefficient from searched barriers
assert abs(field_curvature(sinusoid) / (2 * second_order(1.0)) - 1) < 1e-4


# General curvature law on a potential with unequal well and saddle
def two_harmonics(x):
    angle = 2 * np.pi * x / a
    return -0.5 * W * (np.cos(angle) + 0.15 * np.cos(2 * angle))


def space_curvature(potential, x, step=2e-4):
    return (potential(x + step) - 2 * potential(x)
            + potential(x - step)) / step ** 2


x_low, x_high, _ = search_barrier(two_harmonics, 0.0)
k_low = space_curvature(two_harmonics, x_low)
k_high = space_curvature(two_harmonics, x_high)
assert k_low > 0 > k_high and k_low > 2 * abs(k_high)
general = z ** 2 * (1 / k_low + 1 / abs(k_high))
assert abs(field_curvature(two_harmonics) / general - 1) < 2e-3

# Series of the closed form
s = sp.symbols("s")
series = sp.series(sp.sqrt(1 - s ** 2) - s * sp.acos(s), s, 0, 6).removeO()
expected = 1 - sp.pi * s / 2 + s ** 2 / 2 + s ** 4 / 24
assert sp.simplify(series - expected) == 0

# Barrier exists just below the critical field and is gone just above it
grid = np.linspace(0, a, 20001)
assert np.any(np.diff(sinusoid(grid) - z * 0.999 * E_crit * grid) > 0)
assert np.all(np.diff(sinusoid(grid) - z * 1.001 * E_crit * grid) < 0)
near = search_barrier(sinusoid, 0.99 * E_crit)[2]
assert abs(near / (2 * np.sqrt(2) / 3 * W * 0.01 ** 1.5) - 1) < 2e-3

# Rate law against quadrature; 2 percent allows for anharmonicity ~ kT/W
f_work = reduced_field(E_work)
prefactor_change = (1 - f_work ** 2) ** 0.25
rate_work = quadrature_rate(E_work)
rate_harmonic = nu0 * prefactor_change * np.exp(-barrier_formula(E_work) / kT)
assert abs(rate_work / rate_harmonic - 1) < 0.02
rate_linear = nu0 * np.exp(-(W - z * E_work * a / 2) / kT)
assert abs(rate_linear / rate_work
           / np.exp(second_order(E_work) / kT) - 1) < 0.05

# Film thickness at which the hop rate has fallen to the stopping rate
B_stop = kT * np.log(nu0 / stop_rate)
E_stop_linear = 2 * (W - B_stop) / (z * a)
E_stop = brentq(lambda E: barrier_formula(E) - B_stop, 0, E_crit)
X_linear, X_exact = V_film / E_stop_linear, V_film / E_stop
assert X_exact < X_linear
# the fixed prefactor in the stopping condition costs a few percent
assert abs(quadrature_rate(E_stop) / stop_rate - 1) < 0.04

# Sizes of neglected effects
omega = 2 * np.pi * nu0
u_half = const.hbar * omega / (2 * const.k * T)
quantum_factor = np.sinh(u_half) / np.sin(u_half)
reverse_ratio = np.exp(-z * E_work * a / kT)
polar_shift = (0.5 * 4 * np.pi * const.epsilon_0 * polar_volume
               * (E_work * 1e9) ** 2 / const.e)
image_strength = (z ** 2 * const.e
                  / (16 * np.pi * const.epsilon_0 * eps_r) * 1e9)


def with_image(x):
    """Well one site spacing away from a metal surface at x = -a."""
    return sinusoid(x) - image_strength / (x + a)


xi_min, xi_top, B_image_zero = search_barrier(with_image, 0.0)
B_image = search_barrier(with_image, E_work)[2]
image_excess = B_image - B_image_zero + z * E_work * (xi_top - xi_min)
assert image_excess > 0
lorentz = (eps_r + 2) / 3
assert lorentz * E_work < E_crit
B_lorentz = barrier_formula(lorentz * E_work)
kappa = np.sqrt(2 * const.m_e * electron_barrier * const.e) / const.hbar
transmission = np.exp(-2 * kappa * X_exact * 1e-9)
electron_rate = electron_barrier * const.e / const.h * transmission

linear_lowering = z * E_work * a / 2
exact_lowering = W - B_work
E_linear_zero = 2 * W / (z * a)

print(f"Ion charge number z = {z}")
print(f"Site spacing a = {a:.2f} nm")
print(f"Zero-field barrier W = {W:.2f} eV")
print(f"Working field = {10 * E_work:.1f} MV/cm")
print(f"Temperature = {T:.0f} K, kT = {kT:.5f} eV")
print(f"Ion mass = {mass_u:.2f} u")
print(f"Attempt frequency nu0 = {nu0:.3e} 1/s")
print(f"Field energy per site spacing qEa = {z * E_work * a:.3f} eV")
print(f"Reduced field f = {f_work:.4f}")
print(f"Position of minimum = {x_min:.5f} nm")
print(f"Position of saddle = {x_top:.5f} nm")
print(f"Minimum-to-saddle distance = {x_top - x_min:.5f} nm")
print(f"Exact barrier = {B_work:.5f} eV")
print(f"Linear-law barrier = {W - linear_lowering:.5f} eV")
print(f"Exact lowering = {exact_lowering:.5f} eV")
print(f"Linear lowering = {linear_lowering:.5f} eV")
print(f"Overestimate, exact = {linear_lowering - exact_lowering:.5f} eV")
print(f"Overestimate, second order = {second_order(E_work):.5f} eV")
print(f"Fourth-order term = {W * f_work ** 4 / 24:.6f} eV")
print("Field MV/cm | linear eV | exact eV | excess eV | exp(excess/kT)")
for E in (0.2, 0.5, 1.0, 2.0):
    lin, low = z * E * a / 2, W - search_barrier(sinusoid, E)[2]
    print(f"{10 * E:6.1f} | {lin:.4f} | {low:.4f} | {lin - low:.5f}"
          f" | {np.exp((lin - low) / kT):.4g}")
print(f"Hop rate by quadrature = {rate_work:.3e} 1/s")
print(f"Hop rate, harmonic formula = {rate_harmonic:.3e} 1/s")
print(f"Hop rate, linear law = {rate_linear:.3e} 1/s")
print(f"Linear rate / quadrature rate = {rate_linear / rate_work:.3f}")
print(f"Apparent z from total lowering = "
      f"{z * exact_lowering / linear_lowering:.3f}")
print(f"Apparent z from local slope = {-2 * slope / a:.3f}")
print(f"True critical field = {10 * E_crit:.2f} MV/cm")
print(f"Linear-law critical field = {10 * E_linear_zero:.2f} MV/cm")
print(f"True barrier at that linear-law field = "
      f"{search_barrier(sinusoid, E_linear_zero)[2]:.4f} eV")
print(f"Film voltage = {V_film:.2f} V, stopping rate = {stop_rate:.0e} 1/s")
print(f"Barrier at stopping = {B_stop:.4f} eV")
print(f"Stopping field: linear {10 * E_stop_linear:.3f}, "
      f"exact {10 * E_stop:.3f} MV/cm")
print(f"Stopping thickness: linear {X_linear:.4f}, exact {X_exact:.4f} nm")
print(f"Thickness overestimate = {100 * (X_linear / X_exact - 1):.2f} %")
print(f"Prefactor change with field, factor = {prefactor_change:.4f}")
print(f"Anharmonic factor in rate = {rate_work / rate_harmonic:.4f}")
print(f"Quantum factor in rate (harmonic) = {quantum_factor:.4f}")
print(f"Reverse/forward hop ratio = {reverse_ratio:.2e}")
print(f"Shift for 0.001 nm^3 polarizability = {polar_shift:.6f} eV")
print(f"Rough relative permittivity = {eps_r:.1f}")
print(f"Zero-field barrier with image force = {B_image_zero:.4f} eV")
print(f"Overestimate with image force = {image_excess:.5f} eV")
print(f"Lorentz field factor = {lorentz:.3f}")
print(f"Barrier with full Lorentz field = {B_lorentz:.4f} eV")
print(f"Untilted electron barrier = {electron_barrier:.1f} eV, "
      f"transmission = {transmission:.2e}")
print(f"Electron tunnelling rate per site, no tilt = {electron_rate:.2e} 1/s")
print(f"Working field / rough breakdown field = {E_work / E_breakdown:.2f}")
print("success")
```

Output:

```
Ion charge number z = 3
Site spacing a = 0.40 nm
Zero-field barrier W = 1.60 eV
Working field = 10.0 MV/cm
Temperature = 300 K, kT = 0.02585 eV
Ion mass = 26.98 u
Attempt frequency nu0 = 4.229e+12 1/s
Field energy per site spacing qEa = 1.200 eV
Reduced field f = 0.2387
Position of minimum = 0.01535 nm
Position of saddle = 0.18465 nm
Minimum-to-saddle distance = 0.16931 nm
Exact barrier = 1.04581 eV
Linear-law barrier = 1.00000 eV
Exact lowering = 0.55419 eV
Linear lowering = 0.60000 eV
Overestimate, exact = 0.04581 eV
Overestimate, second order = 0.04559 eV
Fourth-order term = 0.000217 eV
Field MV/cm | linear eV | exact eV | excess eV | exp(excess/kT)
   2.0 | 0.1200 | 0.1182 | 0.00182 | 1.073
   5.0 | 0.3000 | 0.2886 | 0.01141 | 1.555
  10.0 | 0.6000 | 0.5542 | 0.04581 | 5.884
  20.0 | 1.2000 | 1.0139 | 0.18611 | 1338
Hop rate by quadrature = 1.119e-05 1/s
Hop rate, harmonic formula = 1.124e-05 1/s
Hop rate, linear law = 6.713e-05 1/s
Linear rate / quadrature rate = 5.999
Apparent z from total lowering = 2.771
Apparent z from local slope = 2.540
True critical field = 41.89 MV/cm
Linear-law critical field = 26.67 MV/cm
True barrier at that linear-law field = 0.3368 eV
Film voltage = 1.50 V, stopping rate = 1e-05 1/s
Barrier at stopping = 1.0492 eV
Stopping field: linear 9.180, exact 9.933 MV/cm
Stopping thickness: linear 1.6341, exact 1.5101 nm
Thickness overestimate = 8.21 %
Prefactor change with field, factor = 0.9854
Anharmonic factor in rate = 0.9953
Quantum factor in rate (harmonic) = 1.0389
Reverse/forward hop ratio = 6.93e-21
Shift for 0.001 nm^3 polarizability = 0.000347 eV
Rough relative permittivity = 9.0
Zero-field barrier with image force = 1.9162 eV
Overestimate with image force = 0.04690 eV
Lorentz field factor = 3.667
Barrier with full Lorentz field = 0.0668 eV
Untilted electron barrier = 2.0 eV, transmission = 3.14e-10
Electron tunnelling rate per site, no tilt = 1.52e+05 1/s
Working field / rough breakdown field = 1.00
success
```
